# Full travel of an electrostatic plate above a dielectric coating: a numerical check

```python
"""
Result under test, for uniform parallel-plate fields and no surface attraction:
a plate on a linear spring, facing an air gap g and a fixed
dielectric coating (thickness t, relative permittivity k), can be moved by a slowly
raised voltage through its whole travel without a jump if and only if t/k >= 2 g.
Symbols: x travel, G = g + t/k effective gap, K spring stiffness, A plate area,
V voltage, sigma fixed charge per area on the coating surface.
Scaled tests use g = K = A = eps0 = 1. Device numbers are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# ---------- layered Poisson problem: energy including the battery ----------
def layered_energy(x, volts, sigma, t, k):
    n = 8
    c = np.concatenate((np.full(n, k * n / t), np.full(n, n / (1.0 - x))))
    matrix = np.diag(c[:-1] + c[1:]) - np.diag(c[1:-1], 1) - np.diag(c[1:-1], -1)
    source = np.zeros(2 * n - 1)
    source[n - 1] = sigma
    source[-1] += c[-1] * volts
    phi = np.concatenate(([0.0], np.linalg.solve(matrix, source), [volts]))
    field_energy = 0.5 * np.sum(c * np.diff(phi) ** 2)
    plate_charge = c[-1] * (phi[-1] - phi[-2])
    return field_energy - volts * plate_charge


t_s, k_s = 4.0, 2.7
G_s = 1 + t_s / k_s
for x in (0.1, 0.5, 0.9):
    for sigma in (0.0, 0.3):
        h = 1e-4
        force = -(layered_energy(x + h, 1.3, sigma, t_s, k_s)
                  - layered_energy(x - h, 1.3, sigma, t_s, k_s)) / (2 * h)
        assert close(force, (1.3 - sigma * t_s / k_s) ** 2 / (2 * (G_s - x) ** 2), 1e-5)

# net stiffness at equilibrium, on both sides of the turning point
for x in (0.4, 0.95):
    volts = np.sqrt(2 * x) * (G_s - x)
    h = 1e-3
    e = [0.5 * q * q + layered_energy(q, volts, 0.0, t_s, k_s) for q in (x - h, x, x + h)]
    assert abs((e[2] - e[0]) / (2 * h)) < 1e-5
    assert close((e[0] - 2 * e[1] + e[2]) / h**2, (G_s - 3 * x) / (G_s - x), 1e-3)


# ---------- slow voltage sweep that follows a local energy minimum ----------
def sweep(ratio):
    """ratio = t/(k g); returns last rest position, landing V^2, release V^2"""
    x = np.linspace(0, 1, 4001)
    G = 1 + ratio
    spring = np.diff(0.5 * x**2)
    electric = np.diff(0.5 / (G - x))
    i, v2, step = 0, 0.0, 1e-4 * G
    while True:
        v2 += step
        uphill = spring[i:] - v2 * electric[i:] >= 0
        j = int(np.argmax(uphill))
        if not uphill[j]:
            return x[i], v2, spring[-1] / electric[-1]
        i += j


sweep_rows = []
for ratio in (0.2, 1.0, 1.9, 2.0, 3.0):
    last, landing, release = sweep(ratio)
    G = 1 + ratio
    assert abs(last - min(1.0, G / 3)) < 0.01  # finite voltage step near a flat maximum
    assert close(landing, 8 * G**3 / 27 if ratio < 2 else 2 * ratio**2, 2e-3)
    assert close(release, 2 * ratio**2, 5e-3)
    sweep_rows.append((ratio, last, min(1.0, G / 3)))


# ---------- sudden voltage step, no damping ----------
def touches(G, v2):
    def motion(time, state):
        return [state[1], -state[0] + v2 / (2 * (G - state[0]) ** 2)]

    def contact(time, state):
        return state[0] - 1
    contact.terminal = True
    run = solve_ivp(motion, (0, 30), [0, 0], events=contact, max_step=0.05,
                    rtol=1e-8, atol=1e-10)
    return len(run.t_events[0]) > 0


for G in (3.0, 4.0):
    assert not touches(G, 0.995 * G * (G - 1))
    assert touches(G, 1.005 * G * (G - 1))

# ---------- tilt softening of a square plate of unit side ----------
s_tilt, angle = 2.0, 0.01
cap = [quad(lambda y: 1 / (s_tilt - a * y), -0.5, 0.5, epsabs=1e-13)[0]
       for a in (-angle, 0.0, angle)]
tilt_curvature = -0.5 * (cap[0] - 2 * cap[1] + cap[2]) / angle**2
assert close(tilt_curvature, -1 / (12 * s_tilt**3), 1e-3)

# ---------- device: copper plate over a low-k film, rough typical values ----------
nm = 1e-9
side, thick, g, k, K = 10e-6, 1e-6, 100 * nm, 2.7, 50.0
t_thin, t_dev = 100 * nm, 800 * nm
t_crit = 2 * g * k
A = side**2
eps0, qe, hbar = const.epsilon_0, const.e, const.hbar


def voltage(x, t):
    return np.sqrt(2 * K * x / (eps0 * A)) * (g + t / k - x)


G_thin, G_dev = g + t_thin / k, g + t_dev / k
s_contact = t_dev / k
V_contact = voltage(g, t_dev)
V_bare = np.sqrt(8 * K * g**3 / (27 * eps0 * A))
travel = np.linspace(0, g, 100001)
air_voltage = voltage(travel, t_dev) * (g - travel) / (G_dev - travel)
peak = int(np.argmax(air_voltage))
assert close(air_voltage[peak], V_bare, 1e-6) and close(travel[peak], g / 3, 1e-3)
assert close(voltage(g, t_crit) / V_bare, np.sqrt(27), 1e-10)
V_step = np.sqrt(K * g * G_dev * (G_dev - g) / (eps0 * A))
stiff_contact = K * (G_dev - 3 * g) / (G_dev - g)
tilt_ratio = (eps0 * A * V_contact**2 * side**2 / (12 * s_contact**3)) / (K * side**2 / 4)

# van der Waals attraction of two flat half-spaces by pairwise summation
pair_sum = dblquad(lambda r, z: 2 * np.pi * r / (r * r + z * z) ** 3,
                   1, np.inf, 0, np.inf)[0] / np.pi**2
assert close(pair_sum, 1 / (6 * np.pi), 1e-5)
hamaker = 1e-19


def snap(t):
    x = np.linspace(0, g - nm, 99001)
    attraction = A * hamaker / (6 * np.pi * (g - x) ** 3)
    G = g + t / k
    v2 = 2 * (G - x) ** 2 * (K * x - attraction) / (eps0 * A)
    i = int(np.argmax(v2))
    d = g - x[i]
    left = K - 2 * (K * x[i] - attraction[i]) / (G - x[i]) - A * hamaker / (2 * np.pi * d**4)
    assert abs(left) < 0.01 * K
    return d, np.sqrt(v2[i])


snap_dev, snap_volts = snap(t_dev)
snap_crit, _ = snap(t_crit)


# fringing: two-dimensional field near one plate edge, lengths in nm, eps0 = 1
def edge_capacitance(gap, refine=1, whole=False):
    def graded(length, cells):
        return length * (np.arange(cells + 1) / cells) ** 2
    n, film, body = refine, t_dev / nm, thick / nm
    bottom = film + gap
    y = np.concatenate((-graded(3000, 30 * n)[::-1], graded(8000, 40 * n)[1:]))
    z = np.concatenate((film - graded(film, 20 * n)[::-1],
                        film + gap * np.arange(1, 5 * n + 1) / (5 * n),
                        bottom + body * (1 - np.cos(np.pi * np.arange(1, 20 * n + 1)
                                                    / (20 * n))) / 2,
                        bottom + body + graded(8000, 30 * n)[1:]))
    dy, dz = np.diff(y), np.diff(z)
    eps = np.where(0.5 * (z[1:] + z[:-1]) < film, k, 1.0)
    wy = 0.5 * (np.append(dy, 0) + np.append(0, dy))
    wz = 0.5 * (np.append(eps * dz, 0) + np.append(0, eps * dz))
    index = np.arange(y.size * z.size).reshape(y.size, z.size)
    first = np.concatenate((index[:-1].ravel(), index[:, :-1].ravel()))
    second = np.concatenate((index[1:].ravel(), index[:, 1:].ravel()))
    link = np.concatenate((np.outer(1 / dy, wz).ravel(), np.outer(wy, eps / dz).ravel()))
    m = link.size
    rows = np.concatenate((np.arange(m), np.arange(m)))
    difference = coo_matrix((np.concatenate((np.ones(m), -np.ones(m))),
                             (rows, np.concatenate((first, second)))),
                            shape=(m, index.size)).tocsr()
    laplace = (difference.T @ diags(link) @ difference).tocsr()
    in_height = (z >= bottom - 1e-6) & (z <= bottom + body + 1e-6)
    under = np.ones(y.size, bool) if whole else y <= 1e-9
    plate = np.outer(under, in_height)
    phi = plate.astype(float).ravel()
    fixed = plate.copy()
    fixed[:, 0] = True
    free = np.flatnonzero(~fixed.ravel())
    rhs = -(laplace @ phi)[free]
    phi[free] = spsolve(laplace[free][:, free].tocsc(), rhs)
    return phi @ (laplace @ phi)


assert close(edge_capacitance(20.0, whole=True), 11000 / (20 + t_dev / k / nm), 1e-7)


def fringe(refine):
    d, h, length = 20.0, 10.0, side / nm
    film_gap = t_dev / k / nm
    e = [edge_capacitance(q, refine) - 3000 / (q + film_gap) for q in (d - h, d, d + h)]
    s, x = d + film_gap, g / nm - d
    extra1 = 4 * length * (e[0] - e[2]) / (2 * h)
    extra2 = 4 * length * (e[0] - 2 * e[1] + e[2]) / h**2
    ideal1, ideal2 = length**2 / s**2, 2 * length**2 / s**3
    return extra1 / ideal1, x * ideal2 / ideal1, x * (ideal2 + extra2) / (ideal1 + extra1)


coarse, fine = fringe(1), fringe(2)
assert close(coarse[0], fine[0], 0.10)  # field singularity at the plate corner
assert abs(coarse[2] - fine[2]) < 0.02
assert fine[2] < 1

# bending of a plate held at two opposite edges, under the contact load
young = 120e9
pressure = K * g / A
inertia = thick**3 / 12
bend = 2 * quad(lambda u: side**4 * pressure * (u - u * u) / 2 * u / 2
                / (young * inertia) / nm, 0, 0.5)[0] * nm
assert close(bend, 5 * pressure * side**4 / (32 * young * thick**3), 1e-8)

# charge, thermal motion, breakdown, field emission
sheet = 1e11 * 1e4 * qe
charge_shift = sheet * t_dev / (k * eps0)
thermal = np.sqrt(const.k * 300 / stiff_contact)
air_field = V_contact / s_contact
film_field = air_field / k
film_limit, paschen = 5e8, 330.0
work, enhancement = 4.6 * qe, 10.0
pull = qe * air_field * enhancement
width = work / pull
exponent = quad(lambda u: 2 * width * np.sqrt(2 * const.m_e * work * (1 - u)) / hbar, 0, 1)[0]
assert close(exponent, 4 * np.sqrt(2 * const.m_e) * work**1.5 / (3 * hbar * pull), 1e-6)
assert film_field < film_limit and V_contact < paschen

# ---------- output ----------
print("Slow sweep: t/(k g), last rest x/g found, x/g predicted")
for row in sweep_rows:
    print(f"  {row[0]:.1f}   {row[1]:.3f}   {row[2]:.3f}")
print(f"Plate side {side*1e6:.0f} um, thickness {thick*1e6:.0f} um, spring {K:.0f} N/m")
print(f"Air gap {g/nm:.0f} nm, film permittivity {k:.1f}")
print(f"Critical film thickness: {t_crit/nm:.0f} nm")
print(f"Uncoated gap, pull-in voltage: {V_bare:.2f} V")
print(f"Critical film, contact voltage: {voltage(g, t_crit):.2f} V")
print(f"Ratio of these two voltages: {voltage(g, t_crit)/V_bare:.3f}")
print(f"Thin film {t_thin/nm:.0f} nm: t/k {t_thin/k/nm:.1f} nm, G {G_thin/nm:.1f} nm")
print(f"  pull-in travel {G_thin/3/nm:.1f} nm at {voltage(G_thin/3, t_thin):.2f} V")
print(f"  release voltage without adhesion {voltage(g, t_thin):.2f} V")
print(f"Thick film {t_dev/nm:.0f} nm: t/k {t_dev/k/nm:.1f} nm, G {G_dev/nm:.1f} nm")
print(f"  electrostatic turning point G/3: {G_dev/3/nm:.1f} nm")
print("  travel nm, applied V, V across air, net stiffness N/m")
for x in np.array([25, 50, 75, 100]) * nm:
    v = voltage(x, t_dev)
    print(f"  {x/nm:4.0f}  {v:6.2f}  {v*(g-x)/(G_dev-x):5.2f}  {K*(G_dev-3*x)/(G_dev-x):5.1f}")
print(f"  peak voltage across air in a slow sweep, away from the edges: {air_voltage[peak]:.2f} V at {travel[peak]/nm:.1f} nm")
print(f"  sudden undamped step in vacuum touches at {V_step:.2f} V")
print(f"  tilt softening / edge-spring tilt stiffness (stiffer axis) at contact: {tilt_ratio:.3f}")
print("Neglected effects, thick film:")
print(f"  Hamaker constant (rough) {hamaker:.0e} J")
print(f"  van der Waals snap at remaining gap {snap_dev/nm:.1f} nm, {snap_volts:.2f} V")
print(f"  same for critical film: remaining gap {snap_crit/nm:.1f} nm")
print(f"  fringing at 20 nm remaining gap: extra force {100*fine[0]:.1f} %")
print(f"  softening/K there: ideal {fine[1]:.3f}, with fringing {fine[2]:.3f}")
print(f"  trapped charge 1e11 e/cm2 shifts voltage by {charge_shift:.2f} V")
print(f"  plate bending (Young modulus {young/1e9:.0f} GPa, rough): {bend/nm:.2f} nm")
print(f"  thermal motion at 300 K near contact: {thermal/nm:.3f} nm rms")
print(f"  field at contact: air {air_field/1e8:.2f} MV/cm, film {film_field/1e8:.2f} MV/cm")
print(f"  rough film breakdown field {film_limit/1e8:.0f} MV/cm")
print(f"  rough Paschen minimum of air (gaps of several um) {paschen:.0f} V")
print(f"  work function (rough) {work/qe:.1f} eV, field enhancement {enhancement:.0f}")
print(f"  field-emission factor, if the whole triangular barrier fits in the gap: exp(-{exponent:.0f})")
print("finished without a failed check")
```

Printed output:

```
Slow sweep: t/(k g), last rest x/g found, x/g predicted
  0.2   0.394   0.400
  1.0   0.660   0.667
  1.9   0.962   0.967
  2.0   0.994   1.000
  3.0   1.000   1.000
Plate side 10 um, thickness 1 um, spring 50 N/m
Air gap 100 nm, film permittivity 2.7
Critical film thickness: 540 nm
Uncoated gap, pull-in voltage: 4.09 V
Critical film, contact voltage: 21.25 V
Ratio of these two voltages: 5.196
Thin film 100 nm: t/k 37.0 nm, G 137.0 nm
  pull-in travel 45.7 nm at 6.56 V
  release voltage without adhesion 3.94 V
Thick film 800 nm: t/k 296.3 nm, G 396.3 nm
  electrostatic turning point G/3: 132.1 nm
  travel nm, applied V, V across air, net stiffness N/m
    25   19.73   3.99   43.3
    50   26.02   3.76   35.6
    75   29.57   2.30   26.7
   100   31.49   0.00   16.2
  peak voltage across air in a slow sweep, away from the edges: 4.09 V at 33.3 nm
  sudden undamped step in vacuum touches at 25.75 V
  tilt softening / edge-spring tilt stiffness (stiffer axis) at contact: 0.225
Neglected effects, thick film:
  Hamaker constant (rough) 1e-19 J
  van der Waals snap at remaining gap 16.1 nm, 29.95 V
  same for critical film: remaining gap 18.5 nm
  fringing at 20 nm remaining gap: extra force 22.5 %
  softening/K there: ideal 0.506, with fringing 0.641
  trapped charge 1e11 e/cm2 shifts voltage by 5.36 V
  plate bending (Young modulus 120 GPa, rough): 0.65 nm
  thermal motion at 300 K near contact: 0.016 nm rms
  field at contact: air 1.06 MV/cm, film 0.39 MV/cm
  rough film breakdown field 5 MV/cm
  rough Paschen minimum of air (gaps of several um) 330 V
  work function (rough) 4.6 eV, field enhancement 10
  field-emission factor, if the whole triangular barrier fits in the gap: exp(-63)
finished without a failed check
```
